# Near-edge interface traps can follow a 1 MHz capacitance measurement

**The argument under review.** The manuscript determines the interface trap density of an n-type silicon MOS capacitor at room temperature from one capacitance-voltage curve taken at 1 MHz. Its reasoning has three steps. (a) Traps exchange electrons with the silicon too slowly to follow 1 MHz. (b) The measured capacitance therefore depends on the surface potential alone, as in a trap-free device, and the surface potential can be read from it. (c) The traps still fill during the slow gate sweep and stretch the curve along the voltage axis, and the stretch gives their density (the Terman method).

Step (c) is sound. Step (a) holds near midgap but not near the conduction band edge, and step (b) fails with it. The authors should replace "too slowly" by a rate.

**1. How fast is a trap?**

Let a trap lie at depth $d$ below the conduction band edge at the surface, and let $f$ be its occupancy. I assume that it exchanges electrons only with the conduction band, which stays in equilibrium with itself. Then

$$\frac{df}{dt}=c\,n_s(1-f)-e f,\qquad c=\sigma v, \tag{1}$$

where $n_s$ is the surface electron density, $\sigma$ the capture cross section, $v$ the mean thermal speed and $e$ the emission rate.

In equilibrium the two terms cancel, so $e=c\,n_s(1-f_0)/f_0$. Let $\Delta$ be the depth of the Fermi level below the band edge at the surface. Fermi statistics for the trap, with its degeneracy factor absorbed in $d$, give $(1-f_0)/f_0=e^{(\Delta-d)/kT}$. Boltzmann statistics for the band give $n_s=N_ce^{-\Delta/kT}$. The product no longer contains $\Delta$:

$$e=c\,n_1,\qquad n_1=N_c\,e^{-d/kT}. \tag{2}$$

Equation (1) can be written $df/dt=c\,n_s-(c\,n_s+e)f$, so at fixed $n_s$ the occupancy relaxes at the rate

$$\lambda=c(n_s+n_1)\ \ge\ c\,n_1 . \tag{3}$$

Within Boltzmann statistics this lower bound holds at every gate bias, because the bias enters through $n_s>0$ alone. When the Fermi level lies at the trap, $n_s=n_1$ and the rate is twice the bound.

For silicon at 300 K, the longitudinal and transverse masses 0.916 and 0.19 (in electron masses) and six valleys give $N_c=2.74\times10^{19}$ cm$^{-3}$. The mean speed over the anisotropic Maxwell distribution is $v=2.08\times10^{7}$ cm/s. With $\sigma=10^{-16}$ cm$^2$,

$$\sigma vN_c=10^{-16}\times2.08\times10^{7}\times2.74\times10^{19}\approx5.7\times10^{10}\ \text{s}^{-1}.$$

At $d=0.15$ eV and $kT=25.85$ meV the emission time is

$$\frac{1}{c\,n_1}=\frac{e^{0.15/0.02585}}{5.7\times10^{10}\ \text{s}^{-1}}\approx5.8\ \text{ns}.$$

The signal has $\omega=2\pi\times1$ MHz $=6.28\times10^{6}$ s$^{-1}$, so $\omega/(c\,n_1)=0.036$. Shallower traps are faster still. Step (a) is therefore false for every trap within 0.15 eV of the majority band edge that has this cross section.

**2. What does the trap add to the capacitance?**

A fast trap need not contribute much, since its occupancy must also depend on the potential. Let the surface potential $\psi$ oscillate as $e^{i\omega t}$ with small amplitude, and write $\delta u=q\,\delta\psi/kT$. Then $\delta n_s=n_s\,\delta u$, while $e$ is constant because $d$ is measured from the band edge. The first-order part of (1) is

$$i\omega\,\delta f=c\,n_s(1-f_0)\,\delta u-(c\,n_s+e)\,\delta f .$$

The equilibrium condition gives $c\,n_s+e=c\,n_s[1+(1-f_0)/f_0]=c\,n_s/f_0$. Solving for $\delta f$ and multiplying numerator and denominator by $f_0/(c\,n_s)$,

$$\delta f=\frac{f_0(1-f_0)}{1+i\omega\tau f_0}\,\delta u,\qquad \tau=\frac1{c\,n_s}. \tag{4}$$

Since $\lambda=1/(\tau f_0)$, the in-phase part is $1/(1+\omega^2/\lambda^2)$ of the static response. By (3) it is at least 0.9987 for $d\le0.15$ eV. The factor $f_0(1-f_0)$ is a separate matter: it is appreciable only within a few $kT$ of the Fermi level. A shallow trap far above the Fermi level is fast but empty, and adds almost nothing.

I tested (4) by integrating (1) in time with $n_s\propto e^{0.01\cos\omega t}$, for $d=0.15$ and 0.23 eV and with the Fermi level at the trap and $2kT$ to either side. All six responses agreed with (4) within 0.1 %.

Now take a uniform density $D$ of traps per area and per eV. From $df_0=-f_0(1-f_0)\,dE/kT$, the sum over trap energies becomes an integral over occupancy:

$$C_{it}=qD\int_0^1\frac{df}{1+i\omega\tau f}=qD\,\frac{\ln(1+i\omega\tau)}{i\omega\tau}. \tag{5}$$

Here $qD$ is a capacitance per area, because one eV per electron is one volt. The limits 0 and 1 assume that traps extend many $kT$ to both sides of the Fermi level, which counts some above the band edge. Ending the trap band at the edge changes the extracted density of section 3 only from $2.23D$ to $2.24D$ at $\Delta=0.15$ eV, but from $1.16D$ to $1.27D$ at 0.05 eV, so the strong-accumulation limit of section 4 depends on this assumption. With $\ln(1+ix)=\tfrac12\ln(1+x^2)+i\arctan x$ and $x=\omega\tau$,

$$\frac{C_{it}}{qD}=\frac{\arctan x}{x}-i\,\frac{\ln(1+x^2)}{2x}. \tag{6}$$

The first term, called $g$ below, is the in-phase fraction; the second is a loss, measured as a conductance. For $x\ll1$, $g\approx1-x^2/3$ and the traps follow. For $x\gg1$, $g\approx\pi/2x$ and they are nearly frozen. The crossover $x=1$ lies at the surface Fermi depth

$$\Delta^*=kT\ln\frac{\sigma vN_c}{\omega}=0.236\ \text{eV}. \tag{7}$$

It is gradual: at $x=1$ the fraction $g$ is still $\pi/4$.

**3. What does the meter read?**

The example has $10^{16}$ cm$^{-3}$ donors, 10 nm of SiO$_2$ and $D=10^{12}$ cm$^{-2}$eV$^{-1}$. With $u=q\psi/kT$, positive in accumulation, and minority carriers neglected, Poisson's equation is $u''=(e^u-1)/L_D^2$, where $L_D^2=\varepsilon kT/(q^2N_D)$. Multiplying by $u'$ and integrating from the neutral bulk gives $u'^2=2(e^u-u-1)/L_D^2$. The gate charge that balances the silicon is $Q=-\varepsilon(kT/q)\,u'$ at the surface, and its derivative is

$$C_s=\frac{dQ}{d\psi}=\frac{\varepsilon}{L_D}\,\frac{|e^u-1|}{\sqrt{2(e^u-u-1)}} . \tag{8}$$

The oxide carries the charge of silicon and traps together, so $\delta V=\delta\psi+(C_s+C_{it})\,\delta\psi/C_{ox}$. The terminal capacitance is the real part of $C_{ox}(C_s+C_{it})/(C_{ox}+C_s+C_{it})$.

At $\Delta=0.15$ eV, in µF/cm$^2$, $C_{ox}=0.3453$, $C_s=0.5736$ and $qD=0.1602$. Traps that follow give

$$\frac{0.3453\times0.7338}{0.3453+0.7338}=0.235,$$

while frozen traps would give $0.3453\times0.5736/0.9189=0.216$. The true reading is 9 % above the one that step (b) assumes. In the table $D_{app}$ is the density that the manuscript's method would return at the bias where the true surface Fermi depth is $\Delta$. The method would also assign it to a shifted energy, for example 0.136 eV in place of 0.15 eV.

| $\Delta$ (eV) | $\omega\tau$ | $g$ | $C$ true / frozen (µF/cm²) | $D_{app}/D$ |
|---|---|---|---|---|
| 0.15 | 0.036 | 1.000 | 0.235 / 0.216 | 2.23 |
| 0.20 | 0.25 | 0.980 | 0.191 / 0.151 | 3.73 |
| 0.25 | 1.7 | 0.602 | 0.147 / 0.106 | 0.14 |
| 0.30 | 12 | 0.123 | 0.093 / 0.081 | −0.41 |
| 0.40 | 580 | 0.003 | 0.0585 / 0.0582 | 0.78 |
| 0.50 | 28000 | 0.0001 | 0.048 / 0.048 | 0.99 |

Flat band lies at $\Delta=0.205$ eV, where $\omega\tau=0.30$. The flat-band capacitance of this device therefore already contains traps.

**4. Why is the extracted density wrong in both directions?**

During the slow sweep all traps follow, so $dV/d\psi=1+(C_s+qD)/C_{ox}$. The manuscript solves this for $qD$, but uses a potential $\psi'$ assigned from the trap-free curve. If the traps follow the signal as well, then $C_s(\psi')=C_s(\psi)+qD$. Differentiating at constant $D$ gives $d\psi/d\psi'=r$, with $r=C_s'(\psi')/C_s'(\psi)$ and primes on $C_s$ denoting derivatives. Hence

$$qD_{app}=C_{ox}\left(\frac{dV}{d\psi'}-1\right)-C_s(\psi')=(C_{ox}+C_s+qD)(r-1). \tag{9}$$

At 0.15 eV this gives $D_{app}=2.23D$, in agreement with the full 1 MHz extraction in the table.

Two limits help. In strong accumulation $C_s\propto e^{u/2}$, so $r=C_s(\psi')/C_s(\psi)=1+qD/C_s$ and $D_{app}=D(C_{ox}+C_s+qD)/C_s$. In this classical model the error disappears only once $C_s$ far exceeds $C_{ox}+qD$. A real device does not follow the model that far: at $C_s=10(C_{ox}+qD)$ the Fermi level would be only 0.03 eV below the band edge, where degeneracy and the quantum depletion described in section 6 lower $C_s$ markedly. For small $D$, $\psi'-\psi\approx qD/C_s'$ and $r-1\approx qD\,C_s''/C_s'^2$, so $D_{app}/D$ tends to $(C_{ox}+C_s)C_s''/C_s'^2$. This does not contain $D$: a cleaner interface does not by itself remove the relative error.

Deeper in the gap $g$ varies with bias. Leaving out the loss term, $C_s(\psi')=C_s(\psi)+qDg$, and the same steps give

$$qD_{app}=(C_{ox}+C_s+qD)\,\frac{C_s'(\psi')}{C_s'(\psi)+qDg'}-C_{ox}-C_s-qDg. \tag{10}$$

Since $g$ rises towards accumulation, $g'>0$ lowers the result. At 0.40 eV this explains an error of 22 % although $g$ is only 0.0027. There $g\propto1/\tau\propto e^{u}$, so $qDg$ changes by its own value, 0.00043 µF/cm$^2$, per unit of $u$. In depletion (8) becomes $C_s\approx(\varepsilon/L_D)[2(-u-1)]^{-1/2}$, whose slope is $C_s/[2(-u-1)]$. With $u=(0.205-0.40)/0.02585\approx-7.5$ and $C_s=0.070$, the slope is 0.0053, so the traps add 8 % to it. The same form has slope $\propto C_s^3$, which raises the numerator of (10) by about 2 %. The fraction is then $1.02/1.08\approx0.94$, and

$$\frac{qD_{app}}{qD}\approx\frac{0.5755\times0.94-0.4157}{0.1602}\approx0.8,$$

close to the tabulated 0.78. The slope of the trap response causes the shortfall; its size acts the other way, through the numerator, and is the weaker effect. The negative value at 0.30 eV has the sign that this mechanism favours, but the loss also enters there and I have not separated the two.

As a control, I repeated the extraction with the signal frequency set artificially to $10^{15}$ Hz in the same formulas, which freezes all traps. It returned $D$ within 0.5 % at all six depths. The fault lies in the freezing assumption, not in the stretch-out relation.

**5. When would the authors be right?**

At 300 K and 1 MHz, a trap at 0.15 eV reaches $\omega/(c\,n_1)=1$ if $\sigma$ falls to $3.6\times10^{-18}$ cm$^2$. At $10^{-18}$ cm$^2$ the crossover (7) moves up to 0.117 eV. At 77 K, with $\sigma$ held fixed, it lies at 0.042 eV, and a trap at 0.15 eV is frozen. A trap 0.15 eV above the valence band, with the same $\sigma$, needs about $3.5\times10^{5}$ s, some four days, to emit to the conduction band. The statement proved here thus concerns the majority edge.

**6. How close is this to a real capacitor?**

The doping and oxide thickness are ordinary. The value of $D$ is roughly that of an unannealed interface; a good hydrogen anneal brings the midgap density to the order of $10^{10}$ cm$^{-2}$eV$^{-1}$. Real densities rise towards the band edges and real cross sections vary with energy, so the table is not a prediction for a given wafer. Real interfaces also break the assumption of a uniform surface potential. An rms fluctuation of 52 mV, a fairly large value, lowers $g$ at 0.15 eV from 1.000 to 0.967. In the classical model the same fluctuation raises the area average of $C_s$ there by more than half, because $C_s$ grows ever more steeply with the potential; the quantum depletion described next reduces the rise to about a quarter. The tabulated capacitances and densities therefore hold only for a uniform surface. Quantum depletion of electrons at the oxide wall acts like a layer of about 2 nm in series with the silicon, which at 0.15 eV lowers $C_s$ by about 10 % at fixed silicon charge and by about 14 % at fixed surface potential. With this correction in both the device and the trap-free curve, for a (100) surface, $D_{app}/D$ at 0.15 eV falls from 2.23 to about 2.0. It also makes $n_s$ at the interface ill defined, so $\sigma$ is an effective quantity. Boltzmann statistics err by 0.1 % in density. The oxide field at 0.15 eV is 0.09 MV/cm if the traps are neutral at flat band and 0.25 MV/cm if they are neutral with the Fermi level at midgap; both are far below breakdown, roughly 10 MV/cm. None of these estimates removes the factor of 27 between 0.036 and 1. The remaining values are in the numerical output.

**Requested revision.** The authors should restrict the extraction to surface Fermi depths where both $g$ and its slope are negligible. For the parameters used here, a uniform surface and exactly known doping and oxide capacitance, 0.50 eV meets this to 1 % in $D$ and 0.40 eV does not. An error of 1 % in the doping alone shifts the result at 0.50 eV by about 3.5 % of $D$. Potential fluctuations of 52 mV rms would raise the error there to about 14 to 18 %, depending on their lateral size. Nearer the band edge they need a measured $\sigma$ and the frequency dependence of capacitance and conductance, corrected for series resistance and analysed with (6) averaged over the fluctuations of the surface potential. Both corrections matter. At 0.15 eV and 1 MHz, the resistance of a 500 µm substrate of this doping adds about thirty times the conductance due to the traps. With fluctuations of 52 mV rms, (6) without the average would return only about 0.6 of $D$ from the conductance peak. The conductance method has a limit of its own: at 0.15 eV and 300 K the peak lies above 50 MHz, where the product of $\omega$, substrate resistance and capacitance is about 2 and the correction is no longer small. Cooling helps: with $\sigma$ and the surface Fermi depth held fixed, the peak of (6) for a uniform surface falls to 1 MHz near 195 K.

## Values computed for the example and the checks

```
Temperature 300 K, kT = 25.85 meV
Frequency 1 MHz, omega = 6.283e+06 1/s
Electron masses: 0.916 long., 0.19 transv. (m0)
Relative permittivity: Si 11.7, SiO2 3.9
Cross section 1.0e-16 cm^2
Donors 1.0e+16 cm^-3, oxide 10 nm
Trap density D = 1.0e+12 cm^-2 eV^-1
Mean thermal speed 2.084e+07 cm/s
Nc = 2.738e+19 cm^-3
sigma v Nc = 5.707e+10 1/s
Emission time at 0.15 eV: 5.80 ns
omega tau at 0.15 eV: 0.0364
Least in-phase fraction, single trap: 0.9987
Boundary depth omega tau = 1: 0.236 eV
Depth for omega tau = 0.1: 0.176 eV
Boundary, sigma 1e-18 cm^2: 0.117 eV
Sigma for omega tau = 1 at 0.15 eV: 3.64e-18 cm^2
Flat-band Fermi depth 0.205 eV
omega tau at flat band 0.301
Debye length 40.9 nm
C_ox = 0.3453, qD = 0.1602 uF/cm^2
C_s at 0.15 eV = 0.5736 uF/cm^2
Columns: surface Fermi depth (eV), omega tau,
 in-phase fraction, C true, C frozen (uF/cm^2),
 Terman depth (eV), Terman D (1e12 cm^-2 eV^-1)
0.15  3.645e-02 0.9996 0.2348 0.2155 0.136 2.229
0.20  2.521e-01 0.9796 0.1908 0.1513 0.168 3.728
0.25  1.744e+00 0.6021 0.1474 0.1064 0.203 0.142
0.30  1.207e+01 0.1233 0.0934 0.0811 0.272 -0.406
0.40  5.774e+02 0.0027 0.0585 0.0582 0.398 0.779
0.50  2.763e+04 0.0001 0.0478 0.0478 0.500 0.990
Full-following Terman D at 0.15 eV: 2.234 (1e12)
Neglected effects, at 0.15 eV unless stated:
Boltzmann density error 0.11 %
Speed with one conductivity mass 2.118e+07 cm/s
In-phase fraction, 52 mV rms fluctuations: 0.967
Response change, 15 mV surface signal: -2.05 %
Quantum dead layer 2.02 nm, lowers C_s by 10.1 %
Substrate omega R C = 0.0384 (500 um, 1200 cm^2/Vs)
Oxide field 0.086 MV/cm
Tunnelling exponent 128 (3.1 eV, 0.5 m0)
Holes/donors at 0.50 eV, Nv set to Nc: 1.1e-07
Minority-edge trap, time to majority band: 3.5e+05 s
77 K: boundary 0.0424 eV
77 K: omega tau at 0.15 eV 1.10e+07
```
